# Width of the Electron-Current Burst at an Rf-Driven Electrode: a numerical check

```python
# Result under test: an electrode sheath with voltage V = Vdc - V1*cos(phase)
# receives its electrons in one burst per cycle, of full width at half maximum
#   f = (2/pi)*arcsin(sqrt(Te*ln2/(2*V1)))   (fraction of the cycle),
# for Maxwellian electrons that are always retarded and cross quickly.
# V1: voltage amplitude (V); Te: electron temperature (eV, i.e. volts);
# Vdc: mean sheath voltage; n_s: density at the sheath edge; M: ion mass.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.ndimage import gaussian_filter1d
from scipy.optimize import brentq
from scipy.special import erf, ive

e, m, eps0 = const.e, const.m_e, const.epsilon_0
V1, Te = 200.0, 3.0
freq, n_s, M = 13.56e6, 1.0e16, 40 * const.atomic_mass
pressure_mtorr, gas_temp, cross_section = 10.0, 300.0, 1.0e-19
omega = 2 * np.pi * freq
ln2 = np.log(2.0)


def flux_per_density(V, T):
    """Electron flux / density, integrated over the velocity distribution."""
    v_scale = np.sqrt(2 * e * T / m)
    u_min = np.sqrt(V / T)
    integral = quad(lambda u: u * np.exp(-u * u), u_min, u_min + 8,
                    epsabs=0, epsrel=1e-10)[0]
    return v_scale / np.sqrt(np.pi) * integral


def width_numeric(voltage, T):
    """Fraction of a cycle above half maximum, for an even waveform."""
    peak = flux_per_density(voltage(0.0), T)
    half = brentq(lambda p: flux_per_density(voltage(p), T) / peak - 0.5,
                  1e-6, 1.5, xtol=1e-12)
    return half / np.pi


def width_formula(amplitude, T):
    return 2 / np.pi * np.arcsin(np.sqrt(T * ln2 / (2 * amplitude)))


# Retarded flux against the Boltzmann factor
mean_speed = np.sqrt(8 * e * Te / (np.pi * m))
for V in (0.0, 2.0, 10.0, 50.0):
    expected = mean_speed / 4 * np.exp(-V / Te)
    assert abs(flux_per_density(V, Te) / expected - 1) < 1e-7

# Width formula for several amplitudes, temperatures and offsets
for amp, T, offset in ((200, 3, 5), (50, 3, 1), (800, 2, 8), (100, 5, 3)):
    found = width_numeric(lambda p: offset + amp * (1 - np.cos(p)), T)
    assert abs(found / width_formula(amp, T) - 1) < 1e-6

f = width_formula(V1, Te)
half_angle = np.pi * f
f_small = np.sqrt(2 * ln2 * Te / V1) / np.pi
small_error = f / f_small - 1
assert abs(small_error / (Te * ln2 / (12 * V1)) - 1) < 0.02
assert 0.04 < f < 0.055

# Mean voltage from zero net current: each speed passes for part of the cycle
u_bohm = np.sqrt(e * Te / M)


def mean_flux(Vdc):
    v_scale = np.sqrt(2 * e * Te / m)

    def integrand(u):
        open_part = np.arccos(np.clip((Vdc - Te * u * u) / V1, -1, 1)) / np.pi
        return u * np.exp(-u * u) * open_part
    start = np.sqrt((Vdc - V1) / Te)
    return v_scale / np.sqrt(np.pi) * quad(integrand, start, start + 7,
                                           epsabs=0, epsrel=1e-9, limit=200)[0]


Vdc_numeric = brentq(lambda V: mean_flux(V) / u_bohm - 1,
                     V1 + 0.01, V1 + 10 * Te)
x = V1 / Te
Vdc = Te * np.log(mean_speed / (4 * u_bohm)) + V1 + Te * np.log(ive(0, x))
assert abs(Vdc - Vdc_numeric) < 1e-4
Vmin = Vdc - V1
assert Vmin > 0
peak_ratio = flux_per_density(Vdc_numeric - V1, Te) / u_bohm
assert abs(peak_ratio / np.sqrt(2 * np.pi * x) - 1) < 0.005

# Amplitude at which the minimum voltage would vanish
V1_limit = brentq(lambda A: np.log(mean_speed / (4 * u_bohm))
                  + np.log(ive(0, A / Te)), 100, 1e5)
assert abs(V1_limit / (Te * M / (4 * np.pi**2 * m)) - 1) < 1e-3

# Charge delivered inside the full width at half maximum


def burst(p):
    return flux_per_density(Vmin + V1 * (1 - np.cos(p)), Te)


charge_inside = quad(burst, 0, half_angle)[0] / quad(burst, 0, 1.2)[0]
assert abs(charge_inside - erf(np.sqrt(ln2))) < 2e-3

# Non-sinusoidal sheath voltages: an added second harmonic, then the square law
# of a fully collapsing uniform-ion sheath, raised by the constant Vmin.
# A uniform-ion sheath with a retarding minimum instead keeps some thickness;
# at zero net current and the same fundamental its burst is narrower, about 9 %.
V2 = 0.05 * V1
f_harmonic = width_numeric(
    lambda p: Vmin + V1 * (1 - np.cos(p)) - V2 * (1 - np.cos(2 * p)), Te)
assert abs(f_harmonic / f * np.sqrt(1 - 4 * V2 / V1) - 1) < 0.01
Vmax = 2 * V1
phases = np.arange(64) * 2 * np.pi / 64
square_wave_law = Vmax * ((1 - np.cos(phases)) / 2)**2
fundamental = -2 * np.mean(square_wave_law * np.cos(phases))
second = 2 * np.mean(square_wave_law * np.cos(2 * phases))
assert abs(fundamental - V1) < 1e-9 and abs(4 * second - V1) < 1e-9
f_quartic = width_numeric(
    lambda p: Vmin + Vmax * ((1 - np.cos(p)) / 2)**2, Te)
quartic_formula = 2 / np.pi * np.arcsin((Te * ln2 / Vmax)**0.25)
assert abs(f_quartic / quartic_formula - 1) < 1e-6

# Electron inertia: test electrons in a uniform retarding field, thickness d.
# Binning, smoothing and the time step affect the last printed digit of the
# widths and of the delay.
debye = np.sqrt(eps0 * Te / (e * n_s))


def burst_with_inertia(d, step):
    """Width (fraction of cycle) and mean arrival phase (rad)."""
    bin_size = 0.002
    entry = np.arange(-300, 301) * bin_size
    energy = Vmin + (np.arange(600) + 0.5) * 0.04
    weight = np.exp(-(energy - Vmin) / Te)
    speed = np.sqrt(2 * e * energy / m)
    alive = np.ones((entry.size, energy.size), dtype=bool)
    signal = np.zeros(1001)
    for k in range(1, 401):
        tau = k * step
        retard = e / (m * d * omega**2) * (
            Vdc * tau**2 / 2 + V1 * (np.cos(entry + tau) - np.cos(entry))
            + V1 * np.sin(entry) * tau)
        position = speed[None, :] * tau / omega - retard[:, None]
        arrived = alive & (position >= d)
        index = np.rint((entry + tau) / bin_size).astype(int) + 400
        inside = index < signal.size
        np.add.at(signal, index[inside], (arrived @ weight)[inside])
        alive &= (position >= 0) & (position < d)
    signal = gaussian_filter1d(signal, 5)
    phase = (np.arange(signal.size) - 400) * bin_size
    half = signal.max() / 2
    above = np.flatnonzero(signal >= half)
    a, b = above[0], above[-1]
    left = np.interp(half, signal[a - 1:a + 1], phase[a - 1:a + 1])
    right = np.interp(half, signal[b:b + 2][::-1], phase[b:b + 2][::-1])
    return (right - left) / (2 * np.pi), np.sum(signal * phase) / signal.sum()


d_collapsed = 5 * debye
f_thin, delay_thin = burst_with_inertia(d_collapsed / 20, 0.0001)
assert abs(f_thin / f - 1) < 0.03  # grid, smoothing and remaining transit
f_inertia, delay = burst_with_inertia(d_collapsed, 0.002)
assert delay > delay_thin > 0

# Other neglected effects
thickness = np.sqrt(2) / 3 * debye * (2 * Vdc / Te)**0.75
ion_current = e * n_s * u_bohm
displacement = eps0 * omega * V1 / thickness
ion_transit = 3 * thickness * np.sqrt(M / (2 * e * Vdc))
gas_density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temp)
free_path = 1 / (gas_density * cross_section)

print(f"Voltage amplitude V1: {V1:.0f} V")
print(f"Electron temperature Te: {Te:.1f} eV")
print(f"Frequency: {freq / 1e6:.2f} MHz")
print(f"Period: {1e9 / freq:.1f} ns")
print(f"Sheath-edge density: {n_s * 1e-6:.1e} cm^-3")
print(f"Ion mass: {M / const.atomic_mass:.0f} u")
print(f"Te*ln2: {Te * ln2:.3f} V")
print(f"Te*ln2/V1: {Te * ln2 / V1:.5f}")
print(f"Half-angle at half maximum: {half_angle:.4f} rad")
print(f"Half-angle at half maximum: {np.degrees(half_angle):.2f} degrees")
print(f"Full width, arcsine formula: {100 * f:.2f} % of cycle")
print(f"Full width, small-angle formula: {100 * f_small:.2f} % of cycle")
print(f"Small-angle relative error: {100 * small_error:.3f} %")
print(f"Burst duration: {1e9 * f / freq:.2f} ns")
print(f"Gaussian standard deviation: {np.sqrt(Te / V1):.4f} rad")
print(f"Charge inside full width: {100 * charge_inside:.1f} %")
print(f"Width if 200 V is peak to peak: {100 * width_formula(V1/2, Te):.2f} %")
print(f"Electron mean speed: {mean_speed / 1e3:.0f} km/s")
print(f"Bohm speed: {u_bohm / 1e3:.2f} km/s")
print(f"Mean sheath voltage Vdc: {Vdc:.2f} V")
print(f"Minimum sheath voltage: {Vmin:.2f} V")
print(f"Peak electron / ion current: {peak_ratio:.1f}")
print(f"Ion current density: {0.1 * ion_current:.3f} mA/cm^2")
print(f"Peak electron current: {0.1 * ion_current * peak_ratio:.2f} mA/cm^2")
print(f"Amplitude where Vmin = 0: {V1_limit / 1e3:.2f} kV")
print(f"Second harmonic tried: {V2:.0f} V")
print(f"Width with that harmonic: {100 * f_harmonic:.2f} % of cycle")
print(f"Square-law voltage, maximum swing: {Vmax:.0f} V")
print(f"Square-law voltage, second harmonic: {second:.0f} V")
print(f"Square-law voltage plus constant, width: {100 * f_quartic:.1f} % of cycle")
print(f"Debye length: {1e3 * debye:.3f} mm")
print(f"Assumed collapsed sheath: {1e3 * d_collapsed:.2f} mm")
print(f"Width, 20 times thinner sheath: {100 * f_thin:.2f} % of cycle")
print(f"Width with electron inertia: {100 * f_inertia:.2f} % of cycle")
print(f"Mean arrival delay: {1e9 * delay / omega:.2f} ns")
print(f"Child-law thickness at Vdc: {1e3 * thickness:.2f} mm")
print(f"Displacement amplitude: {0.1 * displacement:.2f} mA/cm^2")
print(f"Ion transit time: {ion_transit * freq:.1f} periods")
print(f"Gas pressure: {pressure_mtorr:.0f} mTorr")
print(f"Gas temperature: {gas_temp:.0f} K")
print(f"Rough electron cross-section: {cross_section * 1e4:.0e} cm^2")
print(f"Electron mean free path: {1e3 * free_path:.0f} mm")
print("OK")
```

Output:

```
Voltage amplitude V1: 200 V
Electron temperature Te: 3.0 eV
Frequency: 13.56 MHz
Period: 73.7 ns
Sheath-edge density: 1.0e+10 cm^-3
Ion mass: 40 u
Te*ln2: 2.079 V
Te*ln2/V1: 0.01040
Half-angle at half maximum: 0.1443 rad
Half-angle at half maximum: 8.27 degrees
Full width, arcsine formula: 4.59 % of cycle
Full width, small-angle formula: 4.59 % of cycle
Small-angle relative error: 0.087 %
Burst duration: 3.39 ns
Gaussian standard deviation: 0.1225 rad
Charge inside full width: 76.0 %
Width if 200 V is peak to peak: 6.50 %
Electron mean speed: 1159 km/s
Bohm speed: 2.69 km/s
Mean sheath voltage Vdc: 204.99 V
Minimum sheath voltage: 4.99 V
Peak electron / ion current: 20.4
Ion current density: 0.431 mA/cm^2
Peak electron current: 8.80 mA/cm^2
Amplitude where Vmin = 0: 5.54 kV
Second harmonic tried: 10 V
Width with that harmonic: 5.13 % of cycle
Square-law voltage, maximum swing: 400 V
Square-law voltage, second harmonic: 50 V
Square-law voltage plus constant, width: 17.3 % of cycle
Debye length: 0.129 mm
Assumed collapsed sheath: 0.64 mm
Width, 20 times thinner sheath: 4.60 % of cycle
Width with electron inertia: 4.61 % of cycle
Mean arrival delay: 0.28 ns
Child-law thickness at Vdc: 2.43 mm
Displacement amplitude: 6.22 mA/cm^2
Ion transit time: 3.1 periods
Gas pressure: 10 mTorr
Gas temperature: 300 K
Rough electron cross-section: 1e-15 cm^2
Electron mean free path: 31 mm
OK
```
